# Singlet–Triplet Gaps of Group 14 Dihydrides and the Inert Pair: test program

```python
"""Singlet-triplet gaps of XH2 (X = C, Si, Ge, Sn, Pb), LSDA.

Result under test: scalar relativity raises gap = E(triplet) - E(singlet)
in the heavy hydrides, and the shift is linked to valence-s population.
The relativistic one-electron Hamiltonian is spin-free X2C.
Fixed rounded structures; spin-orbit coupling is not included.
w = s share of the singlet lone pair; ns, np = valence atomic orbitals.
Internal energies are in hartree, printed energies in eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from pyscf import dft, gto, lib, scf
from pyscf.data import elements

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
LIGHT = 1 / constants.fine_structure
# Number of occupied s, p, d, f radial shells in each atom.
FILLED = {"C": (2, 1, 0, 0), "Si": (3, 2, 0, 0), "Ge": (4, 3, 1, 0),
          "Sn": (5, 4, 2, 0), "Pb": (6, 5, 3, 1)}
# Bond length in angstrom, singlet angle and triplet angle in degrees.
STRUCTURE = {"C": (1.10, 100, 135), "Si": (1.50, 90, 120),
             "Ge": (1.55, 90, 120), "Sn": (1.75, 90, 120),
             "Pb": (1.80, 90, 120)}


def primitive_exponents(symbol):
    z = elements.charge(symbol)
    starts = (0.06, 0.06, 0.15, 0.4)
    tops = (500 * z**2, 10 * z**2, 0.4 * z**2, 0.1 * z**2)
    result = []
    for l in range(4):
        if l == 3 and FILLED[symbol][3] == 0:
            continue
        count = int(np.log(tops[l] / starts[l]) / np.log(2.5)) + 2
        if l == 2 and FILLED[symbol][2] == 0:
            count = 3
        result.append(starts[l] * 2.5**np.arange(count))
    return result


def bare_hamiltonians(mol):
    plain = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return plain, scf.UHF(mol).sfx2c1e().get_hcore()


def solve_atom(symbol, relativistic):
    """Spherical LDA atom; returns basis, guess, np-ns gap, bare 1s level."""
    z = elements.charge(symbol)
    u = np.linspace(np.log(1e-6), np.log(40.0), 1500)
    r, du = np.exp(u), u[1] - u[0]
    blocks = []
    for l, exps in enumerate(primitive_exponents(symbol)):
        atom = gto.M(atom=symbol, verbose=0,
                     basis={symbol: [[l, [float(a), 1.0]] for a in exps]})
        exps = np.array([atom.bas_exp(i)[0] for i in range(atom.nbas)])
        step = 2 * l + 1
        h = bare_hamiltonians(atom)[int(relativistic)][::step, ::step]
        s = atom.intor("int1e_ovlp")[::step, ::step]
        radial = r**l * np.exp(-exps[:, None] * r**2)
        radial /= np.sqrt(np.sum(radial**2 * r**3, axis=1) * du)[:, None]
        n = FILLED[symbol][l]
        occupation = np.full(n, 2.0 * step)
        if l == 1:
            occupation[-1] = 2.0
        blocks.append((l, exps, h, s, radial, occupation))
    bare_1s = eigh(blocks[0][2], blocks[0][3])[0][0]
    potential = (z - 1) * (1 - 1 / (1 + z**(1 / 3) * r)**2) / r
    previous = np.zeros(2)
    for cycle in range(200):
        density, levels, orbitals = np.zeros_like(r), [], []
        for l, exps, h, s, radial, occupation in blocks:
            v = (radial * potential * r**3 * du) @ radial.T
            energy, coeff = eigh(h + v, s)
            n = len(occupation)
            orbitals.append(coeff[:, :n])
            if n:
                density += occupation @ (coeff[:, :n].T @ radial)**2
            if l < 2:
                levels.append(energy[n - 1])
        levels = np.array(levels)
        change = np.max(np.abs(levels - previous))
        if change < 1e-7:
            break
        previous = levels
        density /= 4 * np.pi
        shell = 4 * np.pi * density * r**3
        inside = cumulative_trapezoid(shell, u, initial=0)
        outside = cumulative_trapezoid(shell / r, u, initial=0)
        vxc = dft.libxc.eval_xc("lda,vwn", density)[1][0]
        new = inside / r + outside[-1] - outside + np.ravel(vxc)
        potential += 0.3 * (new - potential)
    assert change < 1e-5
    shells, guess = [], []
    for (l, exps, h, s, radial, occupation), coeff in zip(blocks, orbitals):
        loose = np.argsort(exps)[:3] if l < 3 else []
        extra = np.eye(len(exps))[:, list(loose)] if l < 3 else None
        columns = coeff if extra is None else np.hstack([coeff, extra])
        shells.append([l] + np.column_stack([exps, columns]).tolist())
        per_orbital = np.zeros(columns.shape[1])
        per_orbital[:len(occupation)] = occupation / (2 * l + 1)
        guess.extend(np.repeat(per_orbital, 2 * l + 1))
    guess.extend([0, 1, 0, 0, 0, 0] * 2)
    return shells, np.diag(guess), levels[1] - levels[0], bare_1s


def hydride(symbol, shells, length, angle, spin):
    half = np.radians(angle / 2)
    y, zz = length * np.sin(half), length * np.cos(half)
    return gto.M(atom=[[symbol, (0, 0, 0)], ["H", (0, y, zz)],
                       ["H", (0, -y, zz)]],
                 basis={symbol: shells, "H": "def2-tzvp"},
                 spin=spin, verbose=0)


def fitting_basis(symbol):
    top = 1000 * elements.charge(symbol)**2
    counts = (int(np.log2(top / 0.12)) + 2, 14, 12, 7, 5)
    heavy = [[l, [0.12 * 2.0**k, 1.0]]
             for l in range(5) for k in range(counts[l])]
    light = [[l, [(0.1, 0.2, 0.3)[l] * 2.0**k, 1.0]]
             for l in range(3) for k in range((10, 5, 4)[l])]
    return {symbol: heavy, "H": light}


def kohn_sham(mol, hcore, guess=None, fitted=True):
    symbol = mol.atom_symbol(0)
    mf = dft.UKS(mol) if mol.spin else dft.RKS(mol)
    if fitted:
        mf = mf.density_fit(auxbasis=fitting_basis(symbol))
        mf.with_df.build()
    mf.xc = "lda,vwn"
    mf.grids.atom_grid = {symbol: (60, 194), "H": (30, 110)}
    mf.conv_tol, mf.conv_tol_grad, mf.chkfile = 1e-7, 1e-4, None
    mf.max_cycle = 80
    mf.get_hcore = lambda *args: hcore
    if guess is not None and mol.spin and guess.ndim == 2:
        guess = np.array([guess / 2, guess / 2])
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def total_density(mf):
    d = np.asarray(mf.make_rdm1())
    return d.sum(axis=0) if d.ndim == 3 else d


def valence_indices(symbol):
    ns, npp = FILLED[symbol][:2]
    first_p = ns + 3 + 3 * (npp - 1)
    return [ns - 1, first_p, first_p + 1, first_p + 2]


def s_share(projections):
    """Lone pair = occupied combination with most weight on ns and np."""
    vector = eigh(projections.T @ projections)[1][:, -1]
    amplitudes = projections @ vector
    return amplitudes[0]**2 / np.sum(amplitudes**2)


def model_share(es):
    """Three-orbital model in eV: diagonalization against closed formula."""
    ep, eh, bs, bp = -4.0, -6.0, -3.0, -3.0
    energy, v = eigh([[es, 0, bs], [0, ep, bp], [bs, bp, eh]])
    t = bs * (energy[2] - ep) / (bp * (energy[2] - es))
    numeric = s_share(v[:2, :2])
    assert abs(numeric - 1 / (1 + t**2)) < 1e-10
    return numeric


def frozen_orbital_balance(symbol):
    """Hartree-Fock promotion and pairing terms at the singlet structure."""
    length, angle, _ = STRUCTURE[symbol]
    mol = hydride(symbol, "def2-svp", length, angle, 0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    core = mf.mo_coeff[:, :nocc - 1]
    n, p = mf.mo_coeff[:, nocc - 1], mf.mo_coeff[:, nocc]
    dc, dn, dp = core @ core.T, np.outer(n, n), np.outer(p, p)
    jc, kc = mf.get_jk(mol, 2 * dc)
    jn, kn = mf.get_jk(mol, dn)
    field = mf.get_hcore() + jc - kc / 2
    promotion = p @ field @ p - n @ field @ n
    pairing = n @ jn @ n - p @ jn @ p + p @ kn @ p
    triplet = scf.UHF(mol).energy_tot(dm=np.array([dc + dn + dp, dc]))
    assert abs(triplet - mf.e_tot - promotion + pairing) < 1e-7
    return promotion * EV, pairing * EV


low, lower = model_share(-9.0), model_share(-12.0)
assert lower > low
balance = {x: frozen_orbital_balance(x) for x in ("C", "Si")}

gap, share, loss, atomic_gap, first_order = {}, {}, {}, {}, {}
dirac_check = {}
for symbol in FILLED:
    z = elements.charge(symbol)
    length, angle_s, angle_t = STRUCTURE[symbol]
    for rel in (0, 1):
        shells, guess, separation, bare = solve_atom(symbol, bool(rel))
        target = -z**2 / 2
        if rel:
            target = LIGHT**2 * (np.sqrt(1 - (z / LIGHT)**2) - 1)
        assert abs(bare / target - 1) < 2e-3
        dirac_check[symbol, rel] = (bare * EV, target * EV)
        atomic_gap[symbol, rel] = separation * EV
        energies, populations, traces, states = [], [], [], []
        for spin, angle in ((0, angle_s), (2, angle_t)):
            mol = hydride(symbol, shells, length, angle, spin)
            plain, scalar = bare_hamiltonians(mol)
            mf = kohn_sham(mol, scalar if rel else plain, guess)
            energies.append(mf.e_tot)
            overlap = mol.intor("int1e_ovlp")
            density = total_density(mf)
            index = valence_indices(symbol)
            sds = overlap @ density @ overlap
            populations.append(sds[index[0], index[0]])
            if spin == 0:
                nocc = mol.nelectron // 2
                proj = (overlap @ mf.mo_coeff)[index][:, nocc - 3:nocc]
                share[symbol, rel] = s_share(proj)
            if not rel:
                delta = scalar - plain
                product = density * delta
                a = FILLED[symbol][0] + 3
                b = a + 3 * (FILLED[symbol][1] + 3)
                traces.append([product.sum(), product[:a, :a].sum(),
                               product[a:b, a:b].sum()])
                states.append((mol, plain, delta,
                               np.asarray(mf.make_rdm1())))
        gap[symbol, rel] = (energies[1] - energies[0]) * EV
        loss[symbol, rel] = populations[0] - populations[1]
        if not rel:
            first_order[symbol] = (np.array(traces[1])
                                   - np.array(traces[0])) * EV
        if symbol == "Ge" and not rel:
            strength, slopes = 0.1, []
            for mol, plain, delta, dm in states:
                plus = kohn_sham(mol, plain + strength * delta, dm).e_tot
                minus = kohn_sham(mol, plain - strength * delta, dm).e_tot
                slopes.append((plus - minus) / (2 * strength))
            slope = (slopes[1] - slopes[0]) * EV
            # Allows for SCF residuals and the cubic term in the strength.
            assert abs(slope - first_order["Ge"][0]) < 0.005
        if symbol == "Si" and not rel:
            free = [[l, [float(a), 1.0]] for l, exps in
                    enumerate(primitive_exponents("Si")) for a in exps]
            exact, moved = [], []
            for spin, angle, turn in ((0, angle_s, 5), (2, angle_t, -5)):
                mol = hydride("Si", free, length, angle, spin)
                h = bare_hamiltonians(mol)[0]
                exact.append(kohn_sham(mol, h, fitted=False).e_tot)
                mol = hydride("Si", shells, length + 0.05,
                              angle + turn, spin)
                h = bare_hamiltonians(mol)[0]
                moved.append(kohn_sham(mol, h, guess).e_tot)
            exact_gap = (exact[1] - exact[0]) * EV
            moved_gap = (moved[1] - moved[0]) * EV
            # Contraction and density fitting errors are both included.
            assert abs(exact_gap - gap["Si", 0]) < 0.05

shift = {x: gap[x, 1] - gap[x, 0] for x in FILLED}
assert gap["C", 1] < 0
assert all(gap[x, 1] > 0 for x in ("Si", "Ge", "Sn", "Pb"))
assert 0 < shift["Ge"] < shift["Sn"] < shift["Pb"]
assert share["Pb", 1] > share["Pb", 0]
assert atomic_gap["Pb", 1] > atomic_gap["Pb", 0]
assert all(first_order[x][1] > 0 for x in ("Ge", "Sn", "Pb"))
assert all(loss[x, 1] > 0 for x in ("Ge", "Sn", "Pb"))

print("Structures: bond (angstrom), singlet, triplet angle (deg)")
for x, (length, a_s, a_t) in STRUCTURE.items():
    print(f"{x}H2: {length:.2f}, {a_s}, {a_t}")
print("Gap E(T)-E(S) (eV): nonrel, scalar rel, shift")
for x in FILLED:
    print(f"{x}H2: {gap[x, 0]:.3f}, {gap[x, 1]:.3f}, {shift[x]:.3f}")
print("Atomic np-ns separation (eV): nonrel, scalar rel, change")
for x in FILLED:
    a, b = atomic_gap[x, 0], atomic_gap[x, 1]
    print(f"{x}: {a:.3f}, {b:.3f}, {b - a:.3f}")
print("Lone-pair s share w (no unit): nonrel, scalar rel")
for x in FILLED:
    print(f"{x}H2: {share[x, 0]:.3f}, {share[x, 1]:.3f}")
print("ns population loss S->T (electrons): nonrel, scalar rel")
for x in FILLED:
    print(f"{x}H2: {loss[x, 0]:.3f}, {loss[x, 1]:.3f}")
print("First-order gap shift (eV): total, s block, p block")
for x in FILLED:
    a, b, c = first_order[x]
    print(f"{x}H2: {a:.3f}, {b:.3f}, {c:.3f}")
print("Estimate: mean ns loss times level change (eV)")
for x in FILLED:
    change = atomic_gap[x, 1] - atomic_gap[x, 0]
    print(f"{x}H2: {(loss[x, 0] + loss[x, 1]) / 2 * change:.3f}")
print("Frozen HF, singlet structure (eV): promotion, pairing, gap")
for x, (a, b) in balance.items():
    print(f"{x}H2: {a:.3f}, {b:.3f}, {a - b:.3f}")
print(f"Model w at es=-9 and -12 eV (no unit): {low:.3f}, {lower:.3f}")
a, b = dirac_check["Pb", 1]
print(f"Pb one-electron 1s (eV): X2C {a:.1f}, Dirac {b:.1f}")
print(f"GeH2 gap slope (eV): finite difference {slope:.4f}")
print(f"SiH2 nonrel gap, uncontracted and unfitted (eV): {exact_gap:.3f}")
print(f"SiH2 nonrel gap, bond +0.05 A, angles 95/115 (eV): {moved_gap:.3f}")
print("all tests passed")
```

It prints:

```
Structures: bond (angstrom), singlet, triplet angle (deg)
CH2: 1.10, 100, 135
SiH2: 1.50, 90, 120
GeH2: 1.55, 90, 120
SnH2: 1.75, 90, 120
PbH2: 1.80, 90, 120
Gap E(T)-E(S) (eV): nonrel, scalar rel, shift
CH2: -0.621, -0.618, 0.003
SiH2: 0.810, 0.824, 0.014
GeH2: 1.047, 1.128, 0.081
SnH2: 1.028, 1.216, 0.188
PbH2: 1.011, 1.539, 0.529
Atomic np-ns separation (eV): nonrel, scalar rel, change
C: 8.209, 8.223, 0.014
Si: 6.661, 6.714, 0.053
Ge: 7.525, 7.891, 0.365
Sn: 6.119, 6.924, 0.806
Pb: 5.859, 8.520, 2.661
Lone-pair s share w (no unit): nonrel, scalar rel
CH2: 0.832, 0.833
SiH2: 0.903, 0.905
GeH2: 0.930, 0.936
SnH2: 0.927, 0.943
PbH2: 0.925, 0.967
ns population loss S->T (electrons): nonrel, scalar rel
CH2: 0.121, 0.121
SiH2: 0.160, 0.158
GeH2: 0.125, 0.115
SnH2: 0.149, 0.120
PbH2: 0.153, 0.071
First-order gap shift (eV): total, s block, p block
CH2: 0.003, 0.006, -0.002
SiH2: 0.012, 0.019, -0.009
GeH2: 0.062, 0.124, -0.057
SnH2: 0.114, 0.250, -0.141
PbH2: 0.215, 0.602, -0.377
Estimate: mean ns loss times level change (eV)
CH2: 0.002
SiH2: 0.008
GeH2: 0.044
SnH2: 0.108
PbH2: 0.299
Frozen HF, singlet structure (eV): promotion, pairing, gap
CH2: 4.306, 4.168, 0.138
SiH2: 3.853, 2.705, 1.148
Model w at es=-9 and -12 eV (no unit): 0.894, 0.947
Pb one-electron 1s (eV): X2C -101540.2, Dirac -101581.3
GeH2 gap slope (eV): finite difference 0.0620
SiH2 nonrel gap, uncontracted and unfitted (eV): 0.809
SiH2 nonrel gap, bond +0.05 A, angles 95/115 (eV): 0.857
all tests passed
```
